**Contamination of a radical signal by its parent in threshold-ionization mass spectrometry**

The program evaluates the contamination \(\kappa=(n_Pa_P/n_Ra_R)\,F(E_0-A_P)/F(E_0-A_R)\) for O atoms measured beside O₂ at the O⁺ mass. Here \(n\) are densities, \(a\) cross-section slopes, \(A\) thresholds, \(E_0\) the energy of an electron emitted at rest, and \(F\) the linear threshold law averaged over thermionic and Gaussian energy spread. The thresholds come from UMP2 energies, and the program asserts that the ion-pair threshold lies between those of O and O₂. It asserts that the emission law agrees with velocity sampling, and that \(F\) and \(\kappa\) agree with direct two-dimensional quadrature. It also asserts the limits of small thermal and small Gaussian spread, the exponential tail, the rise of \(\kappa\) with \(E_0\) over the scanned range, and the reversal of that trend by stray fast electrons at low settings. The output gives 1 % contamination at 17.51 eV, which is 1.11 eV below the O₂ threshold. Assumed metastable and vibrationally hot O₂, ion pairs and stray electrons, each added separately, bring the contamination there to 5.96 % and lower the 1 % setting to 16.88 eV. Combined effects, such as ion pairs formed from metastable O₂, are left out and would raise the contamination further.

## Check in Python

```python
# Threshold-ionization mass spectrometry: O atoms measured beside O2 at the O+ mass.
# Result under test: contamination = (nP aP / nR aR) F(E0-AP) / F(E0-AR), where
# F(t) is the linear threshold law averaged over thermionic and Gaussian spread:
# F = (t+2k)Phi(t/s) + 2 s phi(t/s)
#     + (2k-t-s^2/k) exp(t/k+s^2/(2k^2)) Phi(-t/s-s/k).
# E0: energy of an electron emitted at rest; AR, AP: thresholds of O and O2 for O+;
# k: filament temperature in eV; s: Gaussian standard deviation in eV;
# nR, nP: densities of radical and parent; aR, aP: cross-section slopes.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ndtr, log_ndtr
from pyscf import gto, scf, mp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e


def total_energy(atoms, basis, charge, spin, frozen):
    """Frozen-core UMP2 energy in hartree."""
    mol = gto.M(atom=atoms, basis=basis, charge=charge, spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 150
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    correlation = mp.UMP2(mf, frozen=frozen).kernel(with_t2=False)[0]
    return float(mf.e_tot) + float(correlation)


# Bond length, vibrational quantum and minimum energy of O2 from three energies
step, middle = 0.04, 1.23
lengths = np.array([middle - step, middle, middle + step])
curve = [total_energy(f"O 0 0 0; O 0 0 {r}", "cc-pvtz", 0, 2, 2) for r in lengths]
slope = (curve[2] - curve[0]) / (2 * step)
curvature = (curve[0] - 2 * curve[1] + curve[2]) / step**2
bond = middle - slope / curvature
e_molecule = curve[1] - slope**2 / (2 * curvature)
assert curvature > 0 and lengths[0] < bond < lengths[2]
oxygen = gto.M(atom="O", spin=2, verbose=0)
reduced_mass = oxygen.atom_mass_list(isotope_avg=True)[0] / 2 * const.atomic_mass
force_constant = curvature * HARTREE * const.e / 1e-20
quantum = const.hbar * np.sqrt(force_constant / reduced_mass) / const.e

# Thresholds from total energies
e_atom = total_energy("O", "cc-pvtz", 0, 2, 1)
e_cation = total_energy("O", "cc-pvtz", 1, 3, 1)
e_atom_aug = total_energy("O", "aug-cc-pvtz", 0, 2, 1)
e_anion = total_energy("O", "aug-cc-pvtz", -1, 1, 1)
AR = (e_cation - e_atom) * HARTREE
De = (2 * e_atom - e_molecule) * HARTREE
D0 = De - quantum / 2
AP = AR + D0
affinity = (e_atom_aug - e_anion) * HARTREE
assert AR < AP - affinity < AP

# Model parameters
T_filament, s0 = 2300.0, 0.20
k0 = KB * T_filament
pressure_mtorr, T_gas, fraction_O, slope_ratio = 20.0, 500.0, 0.05, 0.30
density = pressure_mtorr * 1e-3 * const.torr / (const.k * T_gas) * 1e-6
nR, nP = fraction_O * density, (1 - fraction_O) * density
weight = nP / nR * slope_ratio


def phi(x):
    return np.exp(-x * x / 2) / np.sqrt(2 * np.pi)


def folded(t, k=k0, s=s0):
    exponent = t / k + s**2 / (2 * k**2) + log_ndtr(-t / s - s / k)
    return ((t + 2 * k) * ndtr(t / s) + 2 * s * phi(t / s)
            + (2 * k - t - s**2 / k) * np.exp(exponent))


def gaussian_ramp(t, s):
    return t * ndtr(t / s) + s * phi(t / s)


def kappa(E0, s=s0):
    return weight * folded(E0 - AP, s=s) / folded(E0 - AR, s=s)


nodes, node_weights = np.polynomial.legendre.leggauss(500)


def folded_quadrature(t, power=1.0, k=k0, s=s0):
    """Average of (excess energy)^power directly from the two distributions."""
    top_y, top_e = max(t, 0) + 40 * k + 8 * s, 40 * k
    y, wy = top_y * (nodes + 1) / 2, top_y * node_weights / 2
    e, we = top_e * (nodes + 1) / 2, top_e * node_weights / 2
    emission = e / k**2 * np.exp(-e / k) * we
    spread = phi((y[:, None] - t - e[None, :]) / s) / s
    return float((wy * y**power) @ spread @ emission)


# Emission law tested by sampling a half-Maxwellian weighted by normal velocity
rng = np.random.default_rng(4)
velocity = rng.normal(size=(1000000, 3))
flux = np.abs(velocity[:, 2])
energy_over_k = (velocity**2).sum(axis=1) / 2
mean_sampled = np.average(energy_over_k, weights=flux)
tail_sampled = np.average(energy_over_k > 5, weights=flux)
assert abs(mean_sampled - 2) < 0.01
assert abs(tail_sampled / (6 * np.exp(-5)) - 1) < 0.03  # sampling noise

# Folded law and contamination against quadrature
for t in (-3.0, -1.0, -0.2, 0.0, 0.3, 2.0):
    assert abs(folded(t) / folded_quadrature(t) - 1) < 1e-6
for E0 in (AP - 3, AP - 1.5, AP - 0.5):
    direct = weight * folded_quadrature(E0 - AP) / folded_quadrature(E0 - AR)
    assert abs(kappa(E0) / direct - 1) < 1e-6

# Limits: no Gaussian spread, no thermal spread, deep tail
for t in (-0.8, 0.8):
    thermal = t + 2 * k0 if t > 0 else (2 * k0 - t) * np.exp(t / k0)
    assert abs(folded(t, s=1e-3) / thermal - 1) < 1e-3
for t in (-0.3, 0.1, 0.5):
    assert abs(folded(t, k=1e-3) - gaussian_ramp(t + 2e-3, s0)) < 1e-5
t_tail = -1.5
tail = (2 * k0 - t_tail - s0**2 / k0) * np.exp(t_tail / k0 + s0**2 / (2 * k0**2))
assert abs(tail / folded_quadrature(t_tail) - 1) < 1e-4

# A lower setting is cleaner for this distribution
settings = np.linspace(AR - 2, AP + 6, 400)
assert np.all(np.diff(kappa(settings)) > 0)

# Stray fast electrons reverse that rule at low settings
stray_fraction, stray_shift = 1e-4, 10.0


def kappa_stray(E0):
    def mixed(t):
        return ((1 - stray_fraction) * folded(t)
                + stray_fraction * folded(t + stray_shift))
    return weight * mixed(E0 - AP) / mixed(E0 - AR)


assert kappa_stray(AR - 1.5) > kappa_stray(AR + 2)
assert kappa_stray(AP) > kappa_stray(AR + 2)

# Gaussian with the same mean and variance as the full distribution
rms = np.sqrt(2 * k0**2 + s0**2)


def kappa_gaussian(E0):
    return (weight * gaussian_ramp(E0 + 2 * k0 - AP, rms)
            / gaussian_ramp(E0 + 2 * k0 - AR, rms))


assert kappa(AP - 2) > 3 * kappa_gaussian(AP - 2)

# Full width at half maximum of the electron distribution
offset = np.linspace(-1.5, 3.5, 2001)
eps = 20 * k0 * (nodes + 1) / 2
w_eps = 20 * k0 * node_weights / 2 * eps / k0**2 * np.exp(-eps / k0)
profile = (phi((offset[:, None] - eps[None, :]) / s0) / s0) @ w_eps
above = offset[profile >= profile.max() / 2]
fwhm = above[-1] - above[0]


def one_percent(s):
    return brentq(lambda E0: kappa(E0, s) - 0.01, AR, AP + 1)


E1 = one_percent(s0)
assert one_percent(0.1) > E1 > one_percent(0.5)

# Additional contamination sources, with assumed strengths; combined effects left out
T_vib, meta_fraction, meta_energy, pair_strength = 1000.0, 0.10, 1.0, 0.01
levels = np.arange(9)
population = np.exp(-levels * quantum / (KB * T_vib))
population /= population.sum()


def extra_sources(E0):
    t = E0 - AP
    base = folded(t)
    scale = weight / folded(E0 - AR)
    hot = population @ folded(t + levels * quantum) - base
    metastable = meta_fraction * (folded(t + meta_energy) - base)
    pair = pair_strength * folded(t + affinity)
    stray = stray_fraction * folded(t + stray_shift)
    return scale * np.array([hot, metastable, pair, stray])


def kappa_all(E0):
    return kappa(E0) + extra_sources(E0).sum()


E_strict = brentq(lambda E0: kappa_all(E0) - 0.01, AR + 1, AP)
assert E_strict < E1
extras = extra_sources(E1)


def kappa_curved(power_parent, power_radical):
    return (weight * folded_quadrature(E1 - AP, power_parent)
            / folded_quadrature(E1 - AR, power_radical))


wannier = kappa_curved(1.127, 1.127)
slow_parent = kappa_curved(2.0, 1.0)
shifted = weight * folded(E1 - AP + 0.1) / folded(E1 - AR)

print(f"O2 bond length, UMP2/cc-pVTZ: {bond:.3f} angstrom")
print(f"O2 vibrational quantum: {quantum:.3f} eV")
print(f"O ionization threshold AR: {AR:.2f} eV")
print(f"O2 bond energy De: {De:.2f} eV")
print(f"O2 bond energy D0 = window: {D0:.2f} eV")
print(f"O+ from O2 threshold AP: {AP:.2f} eV")
print(f"O electron affinity, UMP2/aug-cc-pVTZ: {affinity:.2f} eV")
print(f"Ion-pair threshold: {AP - affinity:.2f} eV")
print(f"Pressure: {pressure_mtorr:.0f} mTorr; gas temperature: {T_gas:.0f} K")
print(f"O fraction: {100 * fraction_O:.0f} %; slope ratio aP/aR: {slope_ratio:.2f}")
print(f"O density: {nR:.2e} cm^-3; O2 density: {nP:.2e} cm^-3")
print(f"Weight nP aP/(nR aR): {weight:.2f}")
print(f"Filament temperature: {T_filament:.0f} K; k: {k0:.4f} eV")
print(f"Gaussian standard deviation s: {s0:.2f} eV")
print(f"Mean energy above E0: {2 * k0:.3f} eV")
print(f"Total standard deviation: {rms:.3f} eV; FWHM: {fwhm:.2f} eV")
print(f"Sampled mean emission energy: {mean_sampled:.3f} k")
print(f"Sampled fraction above 5k: {tail_sampled:.4f}; law: {6*np.exp(-5):.4f}")
for E0 in (15.0, 16.0, 16.5, 17.0, 17.5, 18.0, 25.0):
    print(f"E0 = {E0:.1f} eV: contamination {100 * kappa(E0):.3g} %")
for s in (0.1, 0.2, 0.5):
    E = one_percent(s)
    print(f"s = {s:.1f} eV: 1 % setting {E:.2f} eV, {AP - E:.2f} eV below AP")
print(f"At 1 % setting, F for O: {folded(E1 - AR):.3f} eV")
print(f"At 1 % setting, F for O2: {folded(E1 - AP):.3e} eV")
print(f"Apparent O density there: {nR * (1 + kappa(E1)):.3e} cm^-3")
print(f"Equal-variance Gaussian there: {100 * kappa_gaussian(E1):.3g} %")
print(f"2 eV below AP, full distribution: {100 * kappa(AP - 2):.3g} %")
print(f"2 eV below AP, Gaussian: {100 * kappa_gaussian(AP - 2):.3g} %")
print(f"Assumed vibrational temperature: {T_vib:.0f} K")
print(f"Assumed metastable O2: {100*meta_fraction:.0f} % at {meta_energy:.1f} eV")
print(f"Assumed ion-pair slope / aP: {pair_strength:.2f}")
print(f"Assumed stray electrons: {stray_fraction:.0e} at +{stray_shift:.0f} eV")
names = ("hot O2", "metastable O2", "ion pairs", "stray electrons")
for name, value in zip(names, extras):
    print(f"Added at 1 % setting by {name}: {100 * value:.3g} %")
print(f"Total there, sources added separately: {100 * kappa_all(E1):.3g} %")
print(f"1 % setting, sources added separately: {E_strict:.2f} eV")
print(f"O signal there / at first setting: {folded(E_strict-AR)/folded(E1-AR):.3f}")
print(f"Both exponents 1.127, contamination: {100 * wannier:.3g} %")
print(f"Parent exponent 2, contamination: {100 * slow_parent:.3g} %")
print(f"AP lower by 0.1 eV, contamination: {100 * shifted:.3g} %")
for E0 in (AR - 1.5, AR + 2):
    print(f"With stray electrons, E0 = {E0:.2f} eV: {100*kappa_stray(E0):.3g} %")
print("all good")
```

Printed output:

```
O2 bond length, UMP2/cc-pVTZ: 1.226 angstrom
O2 vibrational quantum: 0.177 eV
O ionization threshold AR: 13.25 eV
O2 bond energy De: 5.45 eV
O2 bond energy D0 = window: 5.36 eV
O+ from O2 threshold AP: 18.61 eV
O electron affinity, UMP2/aug-cc-pVTZ: 1.42 eV
Ion-pair threshold: 17.20 eV
Pressure: 20 mTorr; gas temperature: 500 K
O fraction: 5 %; slope ratio aP/aR: 0.30
O density: 1.93e+13 cm^-3; O2 density: 3.67e+14 cm^-3
Weight nP aP/(nR aR): 5.70
Filament temperature: 2300 K; k: 0.1982 eV
Gaussian standard deviation s: 0.20 eV
Mean energy above E0: 0.396 eV
Total standard deviation: 0.344 eV; FWHM: 0.70 eV
Sampled mean emission energy: 1.998 k
Sampled fraction above 5k: 0.0397; law: 0.0404
E0 = 15.0 eV: contamination 2.05e-05 %
E0 = 16.0 eV: contamination 0.0016 %
E0 = 16.5 eV: contamination 0.0142 %
E0 = 17.0 eV: contamination 0.122 %
E0 = 17.5 eV: contamination 0.979 %
E0 = 18.0 eV: contamination 6.8 %
E0 = 25.0 eV: contamination 318 %
s = 0.1 eV: 1 % setting 17.57 eV, 1.04 eV below AP
s = 0.2 eV: 1 % setting 17.51 eV, 1.11 eV below AP
s = 0.5 eV: 1 % setting 17.08 eV, 1.53 eV below AP
At 1 % setting, F for O: 4.653 eV
At 1 % setting, F for O2: 8.163e-03 eV
Apparent O density there: 1.951e+13 cm^-3
Equal-variance Gaussian there: 0.304 %
2 eV below AP, full distribution: 0.023 %
2 eV below AP, Gaussian: 1.66e-05 %
Assumed vibrational temperature: 1000 K
Assumed metastable O2: 10 % at 1.0 eV
Assumed ion-pair slope / aP: 0.01
Assumed stray electrons: 1e-04 at +10 eV
Added at 1 % setting by hot O2: 0.191 %
Added at 1 % setting by metastable O2: 3.79 %
Added at 1 % setting by ion pairs: 0.866 %
Added at 1 % setting by stray electrons: 0.114 %
Total there, sources added separately: 5.96 %
1 % setting, sources added separately: 16.88 eV
O signal there / at first setting: 0.866
Both exponents 1.127, contamination: 0.724 %
Parent exponent 2, contamination: 0.457 %
AP lower by 0.1 eV, contamination: 1.53 %
With stray electrons, E0 = 11.75 eV: 85.9 %
With stray electrons, E0 = 15.25 eV: 0.167 %
all good
```
